# Step meanders with fixed wavelength and square-root amplitude growth: verification in Python

```python
"""
Result under test: an in-phase step meander zeta(x,t), grown without desorption
or elastic interactions and with attachment only from the lower terrace, obeys,
in the limit of small delta,
  zeta_t = -d/dx{ [alpha m + beta kappa_x] / (1+m^2) },  m = zeta_x,
  kappa = d/dx[m/sqrt(1+m^2)],
and for a fixed period lam > lam_c, as long as each period holds a single
meander (a small sine in a wide period can split into several), has the
late-time amplitude
  A = 2 q sqrt(alpha t),  lam/(4w) - 1 = sqrt(pi) q exp(q^2) erf(q).
w is the half-width of the steady cap whose edge is vertical.
Scaled units: length sqrt(beta/alpha), time beta/alpha^2, so alpha = beta = 1.
delta is the step spacing in the scaled length unit.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfinv, gamma


# ---- Terrace diffusion problem, solved in two dimensions -------------------
def fourier_derivative(n, length):
    k = 2 * np.pi * np.fft.fftfreq(n, d=length / n)
    return np.real(np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(n), axis=0),
                               axis=0))


def chebyshev_derivative(order, width):
    j = np.arange(order + 1)
    y = width * (1 - np.cos(np.pi * j / order)) / 2
    c = np.where((j == 0) | (j == order), 2.0, 1.0) * (-1.0) ** j
    gap = y[:, None] - y[None, :] + np.eye(order + 1)
    d = np.outer(c, 1 / c) / gap
    np.fill_diagonal(d, 0.0)
    return d - np.diag(d.sum(axis=1))


def terrace_velocity(height, k, delta, n=63, order=6):
    """Step velocity minus its mean from the terrace problem, and the
    velocity from the meander equation, for zeta = height*sin(kx)."""
    length = 2 * np.pi / k
    x = np.arange(n) * length / n
    dx = fourier_derivative(n, length)
    m = height * k * np.cos(k * x)
    kappa = dx @ (m / np.sqrt(1 + m**2))
    ny = order + 1
    d_y = np.kron(np.eye(n), chebyshev_derivative(order, delta))
    m_all = np.repeat(m, ny)[:, None]
    d_x = np.kron(dx, np.eye(ny)) - m_all * d_y
    normal = d_y - m_all * d_x
    matrix = d_x @ d_x + d_y @ d_y
    source = np.full(n * ny, -2 / delta**2)
    front = np.arange(n) * ny
    back = front + order
    matrix[front] = 0.0
    matrix[front, front] = 1.0
    source[front] = -kappa / delta
    matrix[back] = normal[back]
    source[back] = 0.0
    field = np.linalg.solve(matrix, source)
    velocity = (normal @ field)[front] - 2 / delta
    model = -dx @ ((m + dx @ kappa) / (1 + m**2))
    return x, velocity, model


terrace_errors = []
for delta in (0.04, 0.02):
    _, velocity, model = terrace_velocity(2.0, 0.5, delta)
    terrace_errors.append(np.max(abs(velocity - model)) / np.max(abs(model)))
print(f"terrace test, relative error at delta=0.04: {terrace_errors[0]:.4f}")
print(f"terrace test, relative error at delta=0.02: {terrace_errors[1]:.4f}",
      flush=True)
assert terrace_errors[1] < 0.05
assert 1.7 < terrace_errors[0] / terrace_errors[1] < 2.3  # first order in delta

linear_rates = {}
for k in (0.6, np.sqrt(0.5), 0.8, 1.0, 1.1):
    x, velocity, _ = terrace_velocity(0.01, k, 0.02)
    linear_rates[k] = 2 * np.mean(velocity * np.sin(k * x)) / 0.01
    assert abs(linear_rates[k] - (k**2 - k**4)) < 0.01
assert linear_rates[np.sqrt(0.5)] > max(linear_rates[0.6], linear_rates[0.8])
print(f"terrace growth rate at k=sqrt(1/2), scaled: "
      f"{linear_rates[np.sqrt(0.5)]:.4f}", flush=True)


# ---- Steady meanders: quarter period against direct integration ------------
def quarter_period(h):
    def integrand(p):
        z = h**2 * np.cos(p)**2 / 4
        return (1 - 2 * z) / np.sqrt(1 - z)
    return quad(integrand, 0, np.pi / 2)[0]


def quarter_period_by_arclength(h):
    def curve(s, state):
        angle, _, height = state
        return [-height, np.cos(angle), np.sin(angle)]

    def mean_level(s, state):
        return state[2]
    mean_level.terminal = True
    run = solve_ivp(curve, (0, 20), [0.0, 0.0, h], events=mean_level,
                    rtol=1e-10, atol=1e-12)
    return run.y_events[0][0][1]


lam_c = 2 * np.pi
cap_width = np.sqrt(2 * np.pi) * gamma(0.75) / gamma(0.25)
for h in (0.5, 1.0, np.sqrt(2)):
    assert abs(quarter_period(h) - quarter_period_by_arclength(h)) < 1e-6
assert abs(quarter_period_by_arclength(np.sqrt(2)) - cap_width) < 1e-6
periods = [4 * quarter_period(h) for h in np.linspace(0.01, np.sqrt(2), 30)]
assert np.all(np.diff(periods) < 0) and periods[0] < lam_c
print(f"cap half-width w, scaled: {cap_width:.5f}")
print(f"shortest steady period / lam_c: {4 * cap_width / lam_c:.4f}",
      flush=True)

# ---- Error-function flank solves the steep-slope equation -------------------
xs, ts, a_s, b_s = sp.symbols("x t alpha B", positive=True)
flank = 2 * sp.sqrt(a_s * ts) * sp.erfinv(xs / b_s)
residual = sp.diff(flank, ts) + sp.diff(a_s / sp.diff(flank, xs), xs)
for point in ((0.3, 2.0, 1.5, 1.1), (0.9, 5.0, 0.7, 1.3)):
    value = residual.subs(dict(zip((xs, ts, a_s, b_s), point)))
    assert abs(float(sp.N(value))) < 1e-10


# ---- Full nonlinear equation on a quarter period ----------------------------
def amplitude_factor(period):
    target = period / (4 * cap_width) - 1
    return brentq(lambda q: np.sqrt(np.pi) * q * np.exp(q**2) * erf(q) - target,
                  1e-8, 5)


def simulate(period, times, cells=300, max_iterations=20000):
    """Inflection at x=0, crest at x=period/4; grid is fine at the cap edge.
    Implicit Euler steps, each solved by Newton iteration."""
    end = period / 4
    middle, spread = end - cap_width - 0.03, 0.1
    grid = np.linspace(np.arcsinh(-middle / spread),
                       np.arcsinh((end - middle) / spread), cells + 1)
    faces = middle + spread * np.sinh(grid)
    faces[0], faces[-1] = 0.0, end
    centres = (faces[1:] + faces[:-1]) / 2
    widths = np.diff(faces)
    gaps = np.diff(centres)
    # Five probe vectors recover all entries of the five-band Jacobian.
    column = np.arange(cells)
    probes = (column[None, :] % 5 == np.arange(5)[:, None]).astype(float)
    band_rows = np.clip(column + np.arange(-2, 3)[:, None], 0, cells - 1)
    band_probe = np.tile(column % 5, (5, 1))

    def gradient(f):
        out = np.zeros(f.shape[:-1] + (cells + 1,))
        out[..., 0] = f[..., 0] / centres[0]
        out[..., 1:-1] = np.diff(f) / gaps
        return out

    probe_slopes = gradient(probes)

    def curvature(m):
        return np.diff(m / np.sqrt(1 + m**2)) / widths

    def rate_and_bands(zeta):
        m = gradient(zeta)
        metric = 1 + m**2
        flux = (m + gradient(curvature(m))) / metric
        d_kappa = np.diff(probe_slopes * metric**-1.5) / widths
        d_flux = (probe_slopes * (1 - 2 * m * flux)
                  + gradient(d_kappa)) / metric
        products = -np.diff(d_flux) / widths
        return -np.diff(flux) / widths, products[band_probe, band_rows]

    zeta = 0.1 * np.sin(2 * np.pi * centres / period)
    trend = np.zeros(cells)
    t, dt, iterations = 0.0, 0.05, 0
    saved = []
    for target in times:
        while t < target:
            pieces = int(np.ceil((target - t) / dt))
            step = (target - t) / pieces
            guess = zeta + step * trend
            trial = guess.copy()
            converged = False
            for _ in range(12):
                iterations += 1
                rate, bands = rate_and_bands(trial)
                bands = -step * bands
                bands[2] += 1.0
                update = solve_banded((2, 2), bands,
                                      zeta + step * rate - trial,
                                      check_finite=False)
                trial = trial + update
                size = np.max(abs(update))
                if not np.isfinite(size):
                    break
                if size < 1e-7 * (1 + np.max(abs(trial))):
                    converged = True
                    break
            assert iterations < max_iterations, f"too much work at t={t:.4g}"
            if not converged or np.max(abs(trial - guess)) > 0.5:
                dt = step / 4
                continue
            trend = (trial - zeta) / step
            zeta = trial
            t = target if pieces == 1 else t + step
            dt = min(1.5 * step, max(0.05, 0.01 * t))
        saved.append(zeta.copy())
    last_slope = gradient(zeta)
    assert np.all(last_slope[:-1] > 0)
    return (centres, np.array(saved).T, last_slope[0],
            curvature(last_slope)[-1])


# ---- Example parameters (nm, s, eV) -----------------------------------------
spacing = 10.0            # step spacing, nm
atom_area = 0.1           # nm^2
layer_rate = 1.0          # Omega*F, monolayers per second
temperature = 600.0       # K
stiffness = 0.3           # eV/nm
eq_coverage = 1e-3        # Omega*c_eq
diffusivity = 1e8         # nm^2/s
kT = constants.k * temperature / constants.e
cap_length = atom_area * stiffness / kT
alpha = layer_rate * spacing**2 / 2
beta = diffusivity * eq_coverage * cap_length * spacing
unit_length = np.sqrt(beta / alpha)
unit_time = beta / alpha**2
growth_time = 1e4
t_example = growth_time / unit_time

# ---- Compare the full equation with the asymptotic law ----------------------
times = np.array([t_example, 4 * t_example, 400.0, 1600.0, 6400.0])
assert np.all(np.diff(times) > 0)
results = []
for ratio in (np.sqrt(2), 2.0):
    period = ratio * lam_c
    q = amplitude_factor(period)
    centres, shapes, slope, apex = simulate(period, times)
    amp = shapes[-1]
    early = (amp[3] - amp[2]) / (np.sqrt(times[3]) - np.sqrt(times[2]))
    late = (amp[4] - amp[3]) / (np.sqrt(times[4]) - np.sqrt(times[3]))
    exponent = np.log(amp[4] / amp[3]) / np.log(times[4] / times[3])
    root_t = np.sqrt(times[-1])
    slope_th = root_t / (q * cap_width * np.exp(q**2))
    x_half = (period / 4 - cap_width) / 2
    half = np.interp(x_half, centres, shapes[:, -1])
    half_th = 2 * root_t * erfinv(erf(q) / 2)
    results.append((q, late, exponent, apex, slope, slope_th,
                    half, half_th, amp))
    print(f"--- full equation, lam/lam_c = {ratio:.4f}")
    print(f"q: {q:.4f}   predicted dA/dsqrt(t) = 2q, scaled: {2 * q:.4f}")
    print(f"measured dA/dsqrt(t), t=400 to 1600: {early:.4f}")
    print(f"measured dA/dsqrt(t), t=1600 to 6400: {late:.4f}")
    print(f"local exponent, t=1600 to 6400: {exponent:.4f}")
    print(f"apex curvature at t=6400, scaled: {apex:.4f}"
          f"   limit: {-np.sqrt(2):.4f}")
    print(f"central slope at t=6400: {slope:.2f}   theory: {slope_th:.2f}")
    print(f"height half-way along flank, scaled: {half:.2f}"
          f"   theory: {half_th:.2f}", flush=True)

# ---- Worked example ----------------------------------------------------------
q_m, amp_m = results[0][0], results[0][-1]
slope_example = np.sqrt(t_example) / (q_m * cap_width * np.exp(q_m**2))
print("--- example, model parameters")
print(f"step spacing: {spacing:.1f} nm   atom area: {atom_area:.2f} nm^2")
print(f"deposition rate: {layer_rate:.1f} ML/s   temperature: "
      f"{temperature:.0f} K")
print(f"stiffness: {stiffness:.2f} eV/nm   kT: {kT:.5f} eV")
print(f"equilibrium coverage: {eq_coverage:.1e}   D: {diffusivity:.1e} nm^2/s")
print(f"capillary length Gamma: {cap_length:.4f} nm")
print(f"alpha: {alpha:.2f} nm^2/s   beta: {beta:.4e} nm^4/s")
print(f"length unit sqrt(beta/alpha): {unit_length:.2f} nm")
print(f"time unit beta/alpha^2: {unit_time:.1f} s")
print(f"lam_c: {lam_c * unit_length:.1f} nm   fastest lam_m: "
      f"{np.sqrt(2) * lam_c * unit_length:.1f} nm")
print(f"cap half-width: {cap_width * unit_length:.1f} nm")
print(f"initial amplitude in full equation: {0.1 * unit_length:.2f} nm")
for i, factor in enumerate((1, 4)):
    t_now = factor * growth_time
    print(f"t = {t_now:.0f} s: leading law A = "
          f"{2 * q_m * np.sqrt(alpha * t_now):.0f} nm, full equation A = "
          f"{amp_m[i] * unit_length:.0f} nm")
print(f"central slope from theory at {growth_time:.0f} s: {slope_example:.2f}")
print(f"perpendicular terrace width at that slope: "
      f"{spacing / np.sqrt(1 + slope_example**2):.2f} nm")
print(f"spacing / length unit: {spacing / unit_length:.4f}")
print(f"Peclet number Omega F l^2/D: "
      f"{layer_rate * spacing**2 / diffusivity:.1e}")
print(f"Gamma times apex curvature: "
      f"{cap_length * np.sqrt(2) / unit_length:.4f}", flush=True)

# Tolerances allow for the slowly decaying finite-time corrections.
for q, late, exponent, apex, slope, slope_th, half, half_th, amp in results:
    assert abs(late / (2 * q) - 1) < 0.04
    assert abs(exponent - 0.5) < 0.03
    assert abs(apex / -np.sqrt(2) - 1) < 0.06
    assert abs(slope / slope_th - 1) < 0.06
    assert abs(half / half_th - 1) < 0.06
print("success")
```

Running it gives:

```
terrace test, relative error at delta=0.04: 0.0191
terrace test, relative error at delta=0.02: 0.0085
terrace growth rate at k=sqrt(1/2), scaled: 0.2500
cap half-width w, scaled: 0.84721
shortest steady period / lam_c: 0.5394
--- full equation, lam/lam_c = 1.4142
q: 0.7440   predicted dA/dsqrt(t) = 2q, scaled: 1.4879
measured dA/dsqrt(t), t=400 to 1600: 1.4821
measured dA/dsqrt(t), t=1600 to 6400: 1.4800
local exponent, t=1600 to 6400: 0.5147
apex curvature at t=6400, scaled: -1.3813   limit: -1.4142
central slope at t=6400: 72.95   theory: 72.98
height half-way along flank, scaled: 51.90   theory: 51.91
--- full equation, lam/lam_c = 2.0000
q: 0.8849   predicted dA/dsqrt(t) = 2q, scaled: 1.7697
measured dA/dsqrt(t), t=400 to 1600: 1.7771
measured dA/dsqrt(t), t=1600 to 6400: 1.7653
local exponent, t=1600 to 6400: 0.5146
apex curvature at t=6400, scaled: -1.3760   limit: -1.4142
central slope at t=6400: 48.66   theory: 48.77
height half-way along flank, scaled: 58.32   theory: 58.45
--- example, model parameters
step spacing: 10.0 nm   atom area: 0.10 nm^2
deposition rate: 1.0 ML/s   temperature: 600 K
stiffness: 0.30 eV/nm   kT: 0.05170 eV
equilibrium coverage: 1.0e-03   D: 1.0e+08 nm^2/s
capillary length Gamma: 0.5802 nm
alpha: 50.00 nm^2/s   beta: 5.8023e+05 nm^4/s
length unit sqrt(beta/alpha): 107.72 nm
time unit beta/alpha^2: 232.1 s
lam_c: 676.9 nm   fastest lam_m: 957.2 nm
cap half-width: 91.3 nm
initial amplitude in full equation: 10.77 nm
t = 10000 s: leading law A = 1052 nm, full equation A = 732 nm
t = 40000 s: leading law A = 2104 nm, full equation A = 1825 nm
central slope from theory at 10000 s: 5.99
perpendicular terrace width at that slope: 1.65 nm
spacing / length unit: 0.0928
Peclet number Omega F l^2/D: 1.0e-06
Gamma times apex curvature: 0.0076
success
```
